# Steady Heating of a Tunnel Junction and Its First Correction

## 1. The form fixed by dimensions and symmetry

A thin tunnel barrier releases heat at a rate \(p\) per unit area. A metal layer of thickness \(L\) and thermal conductivity \(k\) lies on each side, and the outer face of each layer is held at the sink temperature \(T_s\). Heat flows along the normal only. We want the steady rise \(\theta=T-T_s\) at the barrier.

With constant \(k\), the heat equation contains only derivatives of \(T\), so adding a constant to every temperature changes nothing. The rise therefore cannot depend on \(T_s\). It can depend on \(p\) (W/m²), \(L\) (m) and \(k\) (W/(m K)). Try \(p^aL^bk^c\), which must have the unit K:

- kelvin: \(-c=1\), so \(c=-1\);
- watt: \(a+c=0\), so \(a=1\);
- metre: \(-2a+b-c=0\), so \(b=2a+c=1\).

Hence \(\theta\) is a pure number times \(pL/k\). The junction area does not appear.

In reality the heat is released over some depth \(\lambda\) inside the metal. This second length allows a function of one ratio:

\[
\theta=\frac{pL}{k}\,F\!\left(\frac{\lambda}{L}\right).
\]

The leading estimate is \(F(0)\), and the first correction is the next term of \(F\) for \(\lambda\ll L\).

## 2. Leading order: heat released at the barrier

Let \(V\) be the voltage across the barrier and \(\mathrm{RA}\) the resistance-area product at that voltage, in the magnetic state considered. A junction of area \(A\) has resistance \(\mathrm{RA}/A\), so its power per area is

\[
p=\frac1A\,\frac{V^2}{\mathrm{RA}/A}=\frac{V^2}{\mathrm{RA}} .
\]

Reflection in the barrier plane exchanges two identical layers. If the heat release is also symmetric, each layer carries the flux \(q=p/2\).

Measure \(x\) from the barrier into one layer. With no source inside it, \(k\theta''=0\), so \(\theta\) is linear. Fourier's law, \(-k\theta'=q\), fixes the slope, and \(\theta(L)=0\) fixes the constant:

\[
\theta(x)=\frac{q(L-x)}{k},\qquad
\theta_0\equiv\theta(0)=\frac{qL}{k}=\frac{V^2L}{2k\,\mathrm{RA}} .
\]

Thus \(F(0)=1/2\), and this half is the equal division of heat.

**Numbers.** Take \(V=0.5\) V, \(\mathrm{RA}=5\ \Omega\,\mu\mathrm m^2=5\times10^{-12}\ \Omega\,\mathrm m^2\), \(L=50\) nm and \(k=20\) W/(m K). Then

\[
p=\frac{0.25}{5\times10^{-12}}=5\times10^{10}\ \mathrm{W/m^2},\qquad q=2.5\times10^{10}\ \mathrm{W/m^2},
\]

\[
\theta_0=\frac{(2.5\times10^{10})(50\times10^{-9})}{20}=62.5\ \mathrm K .
\]

The estimate is about 60 K. With sinks at 300 K, the barrier is near 360 K.

**Unequal layers.** Let the layers have thermal resistances \(R_1\) and \(R_2\), each equal to thickness over conductivity. Both start at the same barrier temperature, so \(p=\theta/R_1+\theta/R_2\), or

\[
\theta=p\,\frac{R_1R_2}{R_1+R_2}.
\]

Doubling one thickness raises the result to 83 K. Blocking one side (\(R_2\to\infty\)) gives \(pR_1=125\) K, twice the symmetric value.

## 3. First correction: a finite release depth

An electron that has tunnelled gives up its excess energy over some distance in the metal. Let \(s(x)\) be the heat released per volume in one layer, with \(\int_0^L s\,dx=q\), and let the other layer be its mirror image. By symmetry no heat crosses the barrier plane, so the flux at \(x\) is the heat released between the barrier and \(x\):

\[
-k\theta'(x)=\int_0^x s(x')\,dx'.
\]

Integrate from 0 to \(L\), using \(\theta(L)=0\):

\[
\theta(0)=\frac1k\int_0^L\!dx\int_0^x\!dx'\,s(x').
\]

In the double integral a given \(x'\) occurs for all \(x\) between \(x'\) and \(L\), an interval of length \(L-x'\). Exchanging the order of integration gives

\[
\theta(0)=\frac1k\int_0^L s(x')(L-x')\,dx'
=\frac{q\,(L-\langle x\rangle)}{k}
=\theta_0\left(1-\frac{\langle x\rangle}{L}\right),
\]

where \(\langle x\rangle=q^{-1}\int_0^L x\,s\,dx\) is the mean release depth. The correction is negative because heat released deeper in the metal has a shorter path to the sink.

For an exponential profile normalized to the layer,

\[
s(x)=\frac{q\,e^{-x/\lambda}}{\lambda(1-e^{-L/\lambda})}.
\]

Integration by parts gives \(\int_0^L x e^{-x/\lambda}dx=\lambda^2-\lambda(\lambda+L)e^{-L/\lambda}\). Dividing by \(\lambda(1-e^{-L/\lambda})\),

\[
\langle x\rangle=\lambda-\frac{L\,e^{-L/\lambda}}{1-e^{-L/\lambda}},
\]

\[
\theta(0)=\theta_0\left[1-\frac{\lambda}{L}+\frac{e^{-L/\lambda}}{1-e^{-L/\lambda}}\right].
\]

For this profile the power series in \(\lambda/L\) stops after its first correction, and the remainder is exponentially small. For a rough depth \(\lambda=2\) nm,

\[
-\theta_0\frac{\lambda}{L}=-62.5\times\frac{2}{50}=-2.5\ \mathrm K,
\]

which leaves 60 K. A numerical solution of the heat equation with this source, on a grid of 0.25 nm, agrees with the corrected value within 0.05 K.

**The opposite limit.** If all the heat is still released inside the layer, the release is uniform for \(\lambda\gg L\) and \(\langle x\rangle=L/2\), so the rise falls to \(\theta_0/2\). Energy carried on into the sink would lower it further. Uniform release also describes the Joule heating of the layers themselves. A current density \(J\) in a metal of resistivity \(\rho\) releases \(\rho J^2\) per volume, or \(\rho J^2L\) per area of one layer. With \(\langle x\rangle=L/2\), the added rise is

\[
\theta_J=\frac{(\rho J^2L)(L/2)}{k}=\frac{\rho J^2L^2}{2k}.
\]

Here \(J=V/\mathrm{RA}=10^{11}\) A/m², or 10 MA/cm². If electrons carry all the heat, the Wiedemann-Franz law at 300 K gives \(\rho\approx37\ \mu\Omega\,\)cm for the chosen \(k\). Then \(\theta_J\approx0.2\) K. Each layer drops about 1.8 mV, small beside 0.5 V, so nearly all the heat comes from tunnelling.

## 4. A second small parameter: conductivity that varies with temperature

If \(k\) depends on temperature, \(T_s\) enters the problem and a new ratio appears, \(\varepsilon=\theta_0/T_s\). Consider a metal in which electrons carry the heat and the resistivity does not change with temperature. The Wiedemann-Franz law then makes \(k\) proportional to \(T\). Write \(k(T)=k_sT/T_s\), with \(k_s=20\) W/(m K) at the sink. For release at the barrier, Fourier's law reads

\[
-\frac{k_s}{T_s}\,T\,\frac{dT}{dx}=q .
\]

Integrating from the barrier, at temperature \(T_b\), to the sink gives

\[
\frac{k_s}{2T_s}\left(T_b^2-T_s^2\right)=qL .
\]

Since \(qL/k_s=\theta_0\),

\[
T_b=\sqrt{T_s^2+2T_s\theta_0}=T_s\sqrt{1+2\varepsilon}.
\]

The expansion \(\sqrt{1+2\varepsilon}=1+\varepsilon-\varepsilon^2/2+\dots\) yields

\[
T_b-T_s=\theta_0\left(1-\frac{\theta_0}{2T_s}+\dots\right).
\]

The hot part of the layer conducts better, which lowers the rise. With \(\varepsilon=62.5/300=0.21\), the first correction gives \(62.5\times(1-0.104)=56.0\) K. The square root gives 57.1 K, so stopping at first order costs about 1 K.

## 5. When the two sides are not heated equally

At low temperature and for elastic tunnelling, an electron that arrives with energy \(E\) above the collector's Fermi level releases \(E\) there. It leaves a hole in the emitter that releases \(eV-E\). Transmission that increases with energy favours large \(E\), so the fraction \(f\) of heat released in the collector exceeds one half. The value \(f=1\) means that all the heat is released in the collector.

Let \(R=L/k\), and let \(R_b\) be the thermal resistance of the barrier with its two interfaces. For heat released at the faces, the balances for the hot and cold face are

\[
\frac{\theta_h}{R}+\frac{\theta_h-\theta_c}{R_b}=fp,\qquad
\frac{\theta_c}{R}-\frac{\theta_h-\theta_c}{R_b}=(1-f)p .
\]

Adding them cancels the exchange through the barrier:

\[
\frac{\theta_h+\theta_c}{2}=\frac{pR}{2}=\theta_0 .
\]

Subtracting them gives

\[
\theta_h-\theta_c=\frac{(2f-1)\,p}{1/R+2/R_b}.
\]

The leading estimate therefore survives as the mean of the two faces, whatever \(f\) and \(R_b\) are. It holds for each face separately if \(f=1/2\) or \(R_b\ll R\).

For a 1 nm barrier take rough values of 4 W/(m K) for its conductivity and \(10^9\) W/(m² K) for each interface conductance:

\[
R_b=\frac{10^{-9}}{4}+\frac{2}{10^9}=2.25\times10^{-9}\ \mathrm{m^2\,K/W}.
\]

This is close to \(R=2.5\times10^{-9}\) m² K/W, so the barrier is no thermal short circuit. For \(f=1\) the faces rise by 82 K and 43 K, and about 66% of the heat leaves by the hot side.

## 6. Sideways flow, warm sinks and time

**Sideways flow.** A pillar loses heat through its side wall, and this matters more for a narrow pillar. The axisymmetric heat equation was solved for a metal pillar in oxide of conductivity 1.4 W/(m K), between plates at the sink temperature. The mean rise at the barrier is 51 K for a diameter of 50 nm and 60 K for 200 nm, with the power density held fixed. Between plates at a fixed temperature, area thus drops out for wide pillars or poorly conducting surroundings. Real sinks bring it back: at fixed power density a wider pillar delivers more power and warms them more, as the next two estimates show.

**Spreading in the sink.** Suppose the flux \(q\) enters a wide metal sink, of conductivity \(k_w\), through a disc of radius \(a\). A point source of power \(P\) on the surface of a half-space gives a rise \(P/(2\pi k_wr)\) at distance \(r\). Using polar coordinates centred on a point at radius \(u\) in the disc, the area element \(r\,dr\,d\varphi\) cancels the \(1/r\). What remains is the distance to the edge, \(\sqrt{a^2-u^2\sin^2\varphi}-u\cos\varphi\), integrated over angle. The cosine integrates to zero. Averaging over the disc,

\[
\bar\theta=\frac{q}{2\pi k_w}\,\frac{2}{a^2}\int_0^{2\pi}\!d\varphi\int_0^a\! u\sqrt{a^2-u^2\sin^2\varphi}\;du .
\]

The inner integral is \(a^3(1-|\cos\varphi|^3)/(3\sin^2\varphi)\). With \(c=\cos\varphi\) in the first quadrant, \((1-c^3)/(1-c^2)=c+1/(1+c)\), whose integral from 0 to \(\pi/2\) is \(1+1=2\). Four quadrants give 8, so

\[
\bar\theta=\frac{8qa}{3\pi k_w}.
\]

For \(a=25\) nm and \(k_w=200\) W/(m K) this is 2.7 K. The value is rough and probably low, because Fourier's law is unreliable when the electron mean free path, roughly 10 to 20 nm for copper or aluminium of this conductivity, is comparable with \(a\).

**Wiring on oxide.** The 50 nm pillar carries 196 μA and dissipates 98 μW. If half of this flows straight down from a 1 μm² pad through 300 nm of oxide to a cold substrate, it warms the pad by

\[
\frac{(49\times10^{-6})(300\times10^{-9})}{1.4\times10^{-12}}\approx10.5\ \mathrm K .
\]

For a pad with its own path to the substrate this is an upper estimate, because heat also spreads sideways in the oxide beyond the pad edge. Two pads stacked above the same patch of oxide share one path, so the straight-down estimate is then larger. If both sinks warm by equal amounts, the barrier warms by the same amount, because the problem with constant \(k\) is linear.

**Time.** Let \(C\) be the heat capacity per volume. The slowest mode that vanishes at both outer faces is \(\cos(\pi x/2L)\). Inserting it in \(C\,\partial_t\theta=k\theta''\) gives decay with

\[
\tau=\frac{4L^2C}{\pi^2k}.
\]

For \(C=3.5\times10^6\) J/(m³ K), \(\tau\approx0.18\) ns. The steady estimate applies to the layers for pulses much longer than this. Warming of the pad and its oxide is not included in \(\tau\) and is much slower. The same formula for 300 nm of oxide, with \(C\approx1.7\times10^6\) J/(m³ K) and conductivity 1.4 W/(m K), gives about 44 ns, and the heat capacity of the pad lengthens this.

## 7. The estimate beside a real memory junction

The parameters are rough values in the regime of a CoFeB/MgO memory junction during writing. The least certain is \(k\), an effective value for a stack of thin films. In one-dimensional flow the rise varies as \(1/k\), so 10 W/(m K) would give 125 K; side loss weakens this dependence in a narrow pillar. If \(k\) does not already include the metal-metal interfaces, each mirror pair of them, one in each layer, adds up to about 6 K to the barrier rise, for a rough conductance of \(4\times10^9\) W/(m² K). A pair within the release depth adds less, because part of the heat is released beyond it. The magnetic state matters as well. If the antiparallel state has 50% more resistance, taken here as independent of bias, the rise is \(62.5/1.5\approx42\) K at fixed voltage, but \(62.5\times1.5\approx94\) K at fixed current. Peltier heat is about 1% of the tunnelling heat for a Seebeck coefficient of 20 μV/K. The barrier field is 0.5 V/1 nm = 5 MV/cm, within a factor of a few of breakdown for thin MgO, so the voltage cannot be raised far. In addition, \(\mathrm{RA}\) itself changes with voltage, so the rise is not exactly quadratic in \(V\).

These changes have both signs and affect one another, so they should not simply be summed. For the 50 nm pillar, side loss (−11 K) and warm wiring (at most +10.5 K for separate pads) partly cancel in the steady state, which is an accident of the chosen dimensions. During a pulse of a few nanoseconds the wiring warms much less. For the chosen inputs, "about 60 K" is a fair scale for the mean barrier temperature rise, but the uncertainty in \(k\) alone can change it by up to a factor of two. For the chosen barrier values and \(k=20\) W/(m K), the temperature of one particular face differs from the mean by about 20 K if all the heat is released on one side, and by less if the split is more even.

## Computed results

```
MODEL INPUTS AND RESULT
Barrier voltage: 0.5 V
Resistance-area product: 5 ohm um2
Thickness of each layer: 50 nm
Layer conductivity: 20 W/(m K)
Sink temperature: 300 K
Power density: 5e+10 W/m2
Current density: 1e+11 A/m2
Current density, converted: 10 MA/cm2
Heat flux per side: 2.5e+10 W/m2
Thermal resistance per layer: 2.5e-09 m2 K/W
Temperature rise, formula: 62.5 K
Temperature rise, heat-flow chain: 62.5 K
Barrier temperature: 362.5 K
Rise with one side blocked: 125 K
Rise with second layer twice as thick: 83.33 K
EXAMPLE PILLAR AND ROUGH INPUTS
Pillar diameter: 50 nm
Junction current: 196.3 uA
Junction power: 98.17 uW
Barrier thickness: 1 nm
Barrier conductivity: 4 W/(m K)
Metal-oxide interface conductance: 1e+09 W/(m2 K)
Metal-metal interface conductance: 4e+09 W/(m2 K)
Surrounding oxide conductivity: 1.4 W/(m K)
Wiring conductivity: 200 W/(m K)
Pad area: 1 um2
Oxide thickness under pad: 300 nm
Heat capacity per volume: 3.5e+06 J/(m3 K)
Energy release depth: 2 nm
Seebeck coefficient, magnitude: 20 uV/K
Magnetoresistance ratio at bias: 50 %
NEGLECTED EFFECTS
Barrier thermal resistance: 2.25e-09 m2 K/W
Hot face rise, all heat on one side: 81.9 K
Cold face rise, all heat on one side: 43.1 K
Heat share leaving by hot side: 65.52 %
Rise with side loss, 50 nm pillar: 51.3 K
Rise with side loss, 200 nm pillar: 60 K
Added rise from spreading in sink: 2.65 K
Added rise from pad on oxide: 10.5 K
Layer resistivity: 36.6 uohm cm
Voltage across each layer: 1.83 mV
Added rise from Joule heat: 0.229 K
Change from release depth: -2.5 K
Rise if conductivity grows as T: 57.1 K
Step at one metal-metal interface: 6.25 K
Peltier heat over tunnel heat: 1.2 %
Rise in antiparallel state: 41.7 K
Thermal relaxation time: 0.177 ns
Barrier field: 5 MV/cm
```
